# Atomic energies from the PAW energy density on zero-flux volumes

Q: A density-functional calculation returns one total energy. You want an energy for each atom, to see where the energy of a defect or a surface sits. What is there to divide?

A: The total energy is an integral over space, so we can integrate its density over a volume around each atom. The work lies in finding volumes for which the answer does not depend on which of the familiar forms of that density we use. I assume a semilocal functional and Hartree atomic units. Electron charge counts as positive and nuclear charge as negative, so the electrostatic potential obeys $\nabla^2V=-4\pi\rho$ and $V$ is the potential energy of an electron.

Q: In the projector augmented-wave method you do not have the true orbitals on a grid. You have smooth ones, plus corrections in spheres.

A: Then the division must respect that structure. The true valence orbital is

$$\psi=\tilde\psi+\sum_i(\phi_i-\tilde\phi_i)c_i,\qquad c_i=\langle\tilde p_i|\tilde\psi\rangle .$$

The true and smooth partial waves $\phi_i,\tilde\phi_i$ agree in value and slope at the sphere edge and coincide outside. The spheres do not overlap. In sphere $a$ define the one-centre functions $\psi^1=\sum_i\phi_ic_i$ and $\tilde\psi^1=\sum_i\tilde\phi_ic_i$. If the partial waves are complete for the occupied states, $\tilde\psi=\tilde\psi^1$ in the sphere, and hence $\psi=\psi^1$.

Take any quantity $F$ built from the orbitals and their derivatives at one point. Inside the sphere $F[\tilde\psi]-F[\tilde\psi^1]=0$, so

$$F[\psi]=F[\tilde\psi]+F[\psi^1]-F[\tilde\psi^1].$$

Outside, $F[\psi]=F[\tilde\psi]$. The last two terms therefore live in one sphere, and I give their whole integral to that atom. This covers the kinetic and exchange-correlation energies. A frozen core confined to the sphere adds its density to the one-centre terms, and its own kinetic energy is a constant. If a smooth core density is used, it is added to $\tilde n$ in the exchange-correlation energy.

Q: The kinetic energy density is not unique. I can write $\frac12|\nabla\psi|^2$ or $-\frac12\psi^*\nabla^2\psi$.

A: Expand the Laplacian of the density of one orbital:

$$\nabla^2|\tilde\psi|^2=2|\nabla\tilde\psi|^2+2\,\mathrm{Re}\,\tilde\psi^*\nabla^2\tilde\psi .$$

Dividing by 4 and rearranging gives

$$-\tfrac12\mathrm{Re}\,\tilde\psi^*\nabla^2\tilde\psi=\tfrac12|\nabla\tilde\psi|^2-\tfrac14\nabla^2|\tilde\psi|^2 .$$

Sum over orbitals with occupations $f$, and write $\tilde n=\sum f|\tilde\psi|^2$. Both forms belong to the family

$$\tilde t_\lambda=\sum\tfrac f2|\nabla\tilde\psi|^2+\lambda\nabla^2\tilde n ,$$

with $\lambda=0$ for the gradient form and $\lambda=-\frac14$ for the Laplacian form. By the divergence theorem, the $\lambda$ term contributes to a volume $\Omega$

$$\lambda\int_\Omega\nabla^2\tilde n\,d\mathbf r=\lambda\oint_{\partial\Omega}\nabla\tilde n\cdot d\mathbf S .$$

Over a whole periodic cell this is zero. Over an atomic volume it generally is not, unless the surface is chosen so that $\nabla\tilde n\cdot\mathbf N=0$ at each point, where $\mathbf N$ is its normal. Call such a volume $\Omega_a^n$.

Q: Where do you get surfaces like that?

A: They contain gradient lines of the density instead of crossing them. Follow the density uphill from any point outside the spheres; all points whose paths end in sphere $a$ belong to atom $a$. The boundaries between these basins have zero flux, and the basins fill space. I require the boundaries to stay outside all spheres. There $\tilde n$ equals the true valence density $n$, so the surfaces do not depend on how the orbitals were smoothed. A core tail outside its sphere would add to the total density there, and I neglect it. If the density has a maximum away from the atoms, its basin needs a separate assignment.

Q: You have cured the smooth part. The one-centre kinetic terms have the same ambiguity, and their surface is the sphere, where the density certainly has a slope.

A: Each of the two terms is ambiguous there, but their difference is not. Let $n^1$ and $\tilde n^1$ be the densities of $\psi^1$ and $\tilde\psi^1$. The gauge contribution to the correction is

$$\lambda\oint_{\text{sphere}}\nabla(n^1-\tilde n^1)\cdot d\mathbf S=0,$$

because $\psi^1$ and $\tilde\psi^1$ have equal values and slopes at the edge. A point nucleus adds no inner surface term: the density has a finite radial slope at its cusp, while the area of a small sphere around it shrinks as $r^2$. Slope matching also prevents a delta function in the second derivative of $\tilde\psi$ at the edge. None of this uses completeness, so the kinetic gauge disappears even with a poor set of partial waves.

Q: The Coulomb energy is not local at all. A correction in one sphere interacts with everything else.

A: Compensation charges remove that interaction. Write

$$((f,g))=\iint\frac{f(\mathbf r)g(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r',\qquad((f))=((f,f)).$$

Let $\rho$ be the full charge, and let $\tilde\rho$ be the smooth electrons, plus the compensation charge, plus a smooth nuclear charge. Their one-centre versions are $\rho^1_a$ and $\tilde\rho^1_a$. Then $\rho=\tilde\rho+\sum_ad_a$ with $d_a=\rho^1_a-\tilde\rho^1_a$. The compensation charge is chosen so that every multipole of $d_a$ vanishes; hence $d_a$ makes no potential outside its sphere. Expanding the square,

$$\tfrac12((\rho))=\tfrac12((\tilde\rho))+\sum_a((\tilde\rho,d_a))+\tfrac12\sum_{ab}((d_a,d_b)).$$

Terms with $a\ne b$ vanish, since $d_b$ lies where $d_a$ has no potential. For the same reason $((\tilde\rho,d_a))$ receives contributions from sphere $a$ alone, where $\tilde\rho=\tilde\rho^1_a$. What remains for atom $a$ is

$$((\tilde\rho^1_a,d_a))+\tfrac12((d_a))=\tfrac12((\tilde\rho^1_a+d_a))-\tfrac12((\tilde\rho^1_a))=\tfrac12((\rho^1_a))-\tfrac12((\tilde\rho^1_a)).$$

This is a one-centre number. For point nuclei the infinite self-energy, a constant, is dropped from $((\rho^1_a))$.

Q: And the smooth Coulomb energy $\frac12((\tilde\rho))$? I could use the field energy or charge times potential. I suppose the density basins settle that too.

A: They do not. With $\nabla^2\tilde V=-4\pi\tilde\rho$,

$$\nabla\cdot(\tilde V\nabla\tilde V)=|\nabla\tilde V|^2+\tilde V\nabla^2\tilde V=|\nabla\tilde V|^2-4\pi\tilde\rho\tilde V ,$$

and division by $8\pi$ gives

$$\frac{|\nabla\tilde V|^2}{8\pi}-\frac12\tilde\rho\tilde V=\frac{1}{8\pi}\nabla\cdot(\tilde V\nabla\tilde V).$$

The flux that must vanish is that of $\tilde V\nabla\tilde V$. So the Coulomb term needs its own volumes $\Omega_a^V$, bounded by surfaces with $\nabla\tilde V\cdot\mathbf N=0$. By Gauss's law, $-4\pi Q=\oint\nabla\tilde V\cdot d\mathbf S=0$, so each such volume is neutral. That removes one more ambiguity: adding a constant $C$ to the potential changes the charge-potential form by $\frac12CQ=0$.

These volumes are found by following $V$ downhill. Where there are only electrons, $\nabla^2V=-4\pi\rho<0$, while a minimum needs $\nabla^2V\ge0$. Potential basins without a nucleus therefore do not arise there.

Q: Put the pieces together, then.

A: The atomic energy is

$$E_a=\int_{\Omega_a^n}\left(\tilde t_\lambda+e_{xc}[\tilde n]\right)d\mathbf r+\int_{\Omega_a^V}\tilde e_C\,d\mathbf r+\Delta E_a ,$$

where $\tilde e_C$ is either Coulomb form and $\Delta E_a$ collects the one-centre differences: kinetic, Coulomb and exchange-correlation. Both sets of volumes fill space, so $\sum_aE_a=E$.

Q: The smooth part and $\Delta E_a$ each depend on the pseudization. Does $E_a$?

A: Not with complete partial waves. For the kinetic and exchange-correlation terms, the identity for $F$ turns the sum into the true density integrated over $\Omega_a^n$. For the Coulomb term, write $V=v[\rho^1_a]+u$ and $\tilde V=v[\tilde\rho^1_a]+u$ in the sphere, where $v[\cdot]$ is the potential of the bracketed charge alone and $u$ comes from charges outside. Then

$$\tfrac12\int(\rho V-\tilde\rho\tilde V)\,d\mathbf r=\tfrac12((\rho^1_a))-\tfrac12((\tilde\rho^1_a))+\tfrac12\int d_a\,u\,d\mathbf r .$$

Since $u$ has no sources in the sphere, it is a sum of terms $r^\ell Y_{\ell m}$. The last integral is then a sum of multipoles of $d_a$, which vanish. The PAW value is the all-electron integral over $\Omega_a^V$.

With incomplete waves, a remainder $\delta$ is common to both orbitals: $\psi=\psi^1+\delta$ and $\tilde\psi=\tilde\psi^1+\delta$. In the gradient form, the PAW kinetic energy minus the true one is, per electron,

$$\mathrm{Re}\int\nabla(\tilde\psi^1-\psi^1)^*\cdot\nabla\delta\,d\mathbf r ,$$

because the terms quadratic in $\delta$ cancel. The error is linear in what the partial waves miss.

Q: I would like to see numbers, with unequal atoms.

A: Take a model crystal of charged sheets normal to $x$, with period 10 bohr and lateral cell area $S=10$ bohr². The sheets play the part of the nuclei, so in our sign convention their charges are negative: $-2.1$ for sheet A, at 2.5 bohr, and $-1.9$ for sheet B, at 7.0 bohr. Both are Gaussians of width 0.2 bohr. Four electrons per cell fill two bands, with lateral wavevector zero and local exchange without correlation. I solved this self-consistently in plane waves at four wavevectors along $x$.

The augmentation regions reach 1.3 bohr to either side of each sheet. The true partial waves solve the Schrödinger equation in the converged potential at a few reference energies within the occupied range, two solutions per energy. The smooth ones are fifth-degree polynomials matching value, slope and curvature at both edges. The converged orbitals were then mapped to smooth ones. In this geometry the field of a charge outside its region depends on its total and its dipole alone, so compensation restores those two moments. Its two shapes are $(1-y^2/r_c^2)^3$ and $y(1-y^2/r_c^2)^3$, where $y$ is the position relative to the sheet and $r_c=1.3$ bohr. Other shapes would divide the Coulomb energy differently between the smooth and one-centre parts. A constant shift of the potential may remain, but it does not matter for neutral volumes.

Q: Where do the boundaries fall?

A: They are planes. The density has zero slope at 4.69 and 9.82 bohr, and the potential at 5.13 and 9.13 bohr. All lie outside the augmentation regions. The density basin of A holds 2.016 electrons. Its potential basin holds 2.100, as neutrality demands, so it must reach further and collect 0.084 more. The two kinds of volume differ visibly.

Q: And the energies?

A: With three reference energies, in hartree per lateral cell:

| Term | A, smooth + one-centre | B, smooth + one-centre |
|---|---|---|
| Kinetic | 0.27978 + 0.07359 | 0.23443 + 0.05481 |
| Coulomb | 0.11827 + 0.18687 | 0.07483 + 0.14954 |
| Exchange | −0.50106 − 0.08718 | −0.49201 − 0.07056 |

The kinetic entries are the same for both kinetic forms, and the Coulomb entries for both Coulomb forms. Adding each column, with the unrounded entries, gives

$$E_A=0.35336+0.30515-0.58825\approx0.0703,$$

$$E_B=0.28925+0.22437-0.56257\approx-0.0489 ,$$

or 1.91 eV and −1.33 eV. Their sum, 0.0213 hartree, is also the total energy obtained from the band energies after removing double counting. The smeared sheets keep their finite self-energies, so the signs say nothing about binding.

Against all-electron integrals over the same kinds of basin, the largest error in any term is $1.8\times10^{-2}$ hartree with one reference energy, $6\times10^{-6}$ with two and $1\times10^{-8}$ with three. The values also depend on the reference energies and projectors chosen. They measure the partial-wave expansion within this model, not the quality of local exchange.

Q: How much would I lose by cutting halfway between the sheets?

A: For densities per unit length, the gradient form minus the Laplacian form is $\frac14[n']$, taken between the two boundary planes. The field form minus the charge-potential form is $\frac{S}{8\pi}[VV']$. On the midplane volume of A these gaps are 0.0073 and 0.0070 hartree, about 0.2 eV each. On a volume that is not neutral the Coulomb gap depends on the zero of the potential; here the cell average of $V$ is zero.

Interchanging the basins is worse for the kinetic term: on the potential basin of A its gap is 0.064 hartree, 18% of A's kinetic energy. The Coulomb gap on the density basin is 0.0077 hartree. The true one-centre kinetic term alone has a gap of −0.213 hartree for A, which its smooth partner cancels.

Q: Flat planes are an easy case. Real boundaries are curved.

A: Place two electrons in the orbital $e^{-0.5r_1^2}+e^{-0.7r_2^2}$, with exponents in bohr$^{-2}$ and centres 4 bohr apart on the $z$ axis. Let $s$ be the distance from the axis and measure $z$ from centre 1. Since the surface follows gradient lines, its shape obeys

$$\frac{dz}{ds}=\frac{\partial n/\partial z}{\partial n/\partial s},$$

integrated numerically outwards from the density saddle on the axis. It starts at $z=2.12$ bohr and has risen to 2.42 bohr at $s=2.92$ bohr.

By quadrature over the side of centre 1, both kinetic forms give 0.91199 hartree. A flat cut through the same saddle gives 0.91123 with the gradient form and 0.91338 with the Laplacian form. The first is smaller because the density falls with $z$ across the flat cut away from the axis: the function on centre 1 decays more slowly sideways, so its downward slope in $z$ wins there.

Q: So the energy of an atom is now unique?

A: No. It is independent of $\lambda$, of the two Coulomb forms and of the zero of the potential. I could still add $\nabla^2(\nabla^2n)$, times a constant, to the energy density. If the nuclei are smeared, so that $n$ has no cusps, its integral over the crystal is zero, but its flux, that of $\nabla(\nabla^2n)$, need not vanish on a density basin. The exchange-correlation density has the same freedom, and I use the conventional $e_{xc}$ of the functional. An atomic energy is a well-defined convention, not an observable.

Q: What can I safely do with it?

A: Two exact results serve as checks. For one isolated neutral atom both volumes become all space and $E_a=E$. For atoms related by a symmetry of the crystal that the electron density shares, the basins are related too, so their energies are equal.

For a neutral defect or a surface, subtract from each $E_a$ the reference energy $\mu_a$ of that atom in its reservoir. The sum $\sum_a(E_a-\mu_a)$ over the whole cell is the usual formation energy, provided the $\mu_a$ add up to the bulk energy of the host for each formula unit. The single terms show where it arises if each $\mu_a$ also equals the bulk value of $E_a$. Otherwise even atoms far from the defect have nonzero terms, which cancel only within a formula unit. In a slab with two different faces, a sum over the atoms near one face gives that face its own energy under three conditions. The atoms in the middle must have recovered their bulk values, and these must equal $\mu_a$, so that the place of the cut does not matter. In a compound this equality need not hold atom by atom. Finally, no electric field may cross the vacuum. In a periodic cell, faces with different work functions produce such a field unless it is corrected for, and the face energies then depend on the width of the vacuum. A face energy also inherits the convention just described.

Forces still come from the total: moving atom $a$ changes the other atomic energies too, so $-\partial E_a/\partial\mathbf R_a$ alone is not the force on it. The division itself fails if spheres overlap or a boundary cuts a sphere, because a one-centre term then no longer belongs to one volume. In polar bonds this is a real restriction. In all-electron local-density calculations the density boundary on the bond axis lies about 0.3 bohr from H in HF and about 1.15 bohr from Li in LiF, and the potential boundary lies about 0.6 bohr from H in HF. These distances are shorter than common augmentation radii, so both sets of boundaries must be checked against the spheres before the division is used.
